# Householder Tridiagonalization: Flop Count, Matrix-Vector Half, and Two-Stage Reduction: verification in Python

```python
"""Householder tridiagonalization of a real symmetric matrix A of order n.

Result under test: each reflection H = I - beta v v^T changes the trailing
block B by the rank-two update B - v w^T - w v^T, with p = beta B v and
w = p - (beta/2)(p.v) v.  The reduction costs 4 n^3/3 flops to leading order,
half in products B v and half in updates.  Reduction to half-bandwidth b has
the same leading count but works with blocks of b vectors; bulge chasing from
band to tridiagonal form adds 6 b n^2 flops.  Only lower triangles are updated.
Flops are counted by a number type that records each arithmetic operation.
"""
import math
import time
import numpy as np
from scipy.linalg import eigh, eigh_tridiagonal
from pyscf import gto, scf

tally = {"product": 0, "update": 0, "other": 0, "words": 0}
phase = ["other"]


class Counted(float):
    """A float whose arithmetic operations are tallied."""


def counted_operation(name):
    plain = getattr(float, name)

    def operation(self, other):
        result = plain(self, other)
        if result is NotImplemented:
            return result
        tally[phase[0]] += 1
        return Counted(result)
    return operation


for operation_name in ("__add__", "__radd__", "__sub__", "__rsub__", "__mul__",
                       "__rmul__", "__truediv__", "__rtruediv__"):
    setattr(Counted, operation_name, counted_operation(operation_name))


def reflect_column(x):
    """Overwrite x by (alpha, 0, ..., 0); return v and beta of the reflector."""
    kind = type(x[0])
    v = x.copy()
    norm = math.sqrt(x @ x)
    if norm == 0:
        return v, kind(0.0)
    alpha = -math.copysign(norm, x[0])
    v[0] = x[0] - alpha
    beta = 2 / (v @ v)
    x[0] = kind(alpha)
    x[1:] = kind(0.0)
    return v, beta


def symmetric_product(B, V):
    """B V from the lower triangle of B, fetching each stored column once."""
    phase[0] = "product"
    P = np.zeros(V.shape, dtype=V.dtype)
    for j in range(len(B)):
        column = B[j:, j]
        tally["words"] += len(column)
        P[j:] += column[:, None] * V[j]
        if len(column) > 1:
            P[j] += column[1:] @ V[j + 1:]
    phase[0] = "other"
    return P


def rank_update(B, V, W):
    """Lower triangle of B - V W^T - W V^T, in place."""
    phase[0] = "update"
    for j in range(len(B)):
        for c in range(V.shape[1]):
            B[j:, j] -= V[j:, c] * W[j, c] + W[j:, c] * V[j, c]
    phase[0] = "other"


def two_sided(B, v, beta):
    p = symmetric_product(B, v[:, None])[:, 0] * beta
    w = p - v * (beta * (p @ v) / 2)
    rank_update(B, v[:, None], w[:, None])
    return p, w


def from_lower(B):
    return np.tril(B) + np.tril(B, -1).T


def tridiagonalize(matrix):
    A = matrix.copy()
    history = []
    for k in range(len(A) - 2):
        v, beta = reflect_column(A[k + 1:, k])
        p, w = two_sided(A[k + 1:, k + 1:], v, beta)
        history.append((v, beta, p, w, A[k + 1:, k + 1:].copy()))
    return A, history


def tridiagonalize_deferred(matrix, width):
    """One-stage reduction with the rank-two updates collected in panels."""
    A = matrix.copy()
    n = len(A)
    for start in range(0, n - 2, width):
        stop = min(start + width, n - 2)
        V = np.zeros((n, stop - start))
        W = np.zeros((n, stop - start))
        for k in range(start, stop):
            A[k:, k] -= V[k:] @ W[k] + W[k:] @ V[k]
            v, beta = reflect_column(A[k + 1:, k])
            Vt, Wt = V[k + 1:], W[k + 1:]
            p = symmetric_product(A[k + 1:, k + 1:], v[:, None])[:, 0]
            p = (p - Vt @ (Wt.T @ v) - Wt @ (Vt.T @ v)) * beta
            V[k + 1:, k - start] = v
            W[k + 1:, k - start] = p - v * (beta * (p @ v) / 2)
        rank_update(A[stop:, stop:], V[stop:], W[stop:])
    return A


def reduce_to_band(matrix, b):
    """Reduction to half-bandwidth b."""
    A = matrix.copy()
    n = len(A)
    panels = []
    for k in range(0, n - b, b):
        panel = A[k + b:, k:k + b]
        count = min(b, len(panel) - 1)
        V = panel[:, :count] * 0
        T = panel[:count, :count] * 0
        for c in range(count):
            v, beta = reflect_column(panel[c:, c])
            rest = panel[c:, c + 1:]
            if rest.size:
                rest -= v[:, None] * ((v @ rest) * beta)
            V[c:, c] = v
            T[c, c] = beta
            if c:
                T[:c, c] = -(T[:c, :c] @ (V[:, :c].T @ V[:, c])) * beta
        B = A[k + b:, k + b:]
        P = symmetric_product(B, V) @ T
        W = P - (V @ (T.T @ (V.T @ P))) / 2
        rank_update(B, V, W)
        panels.append(V)
    return A, panels


def band_to_tridiagonal(matrix, b):
    """Bulge chasing; also returns the summed length of all reflectors."""
    A = matrix.copy()
    n = len(A)
    summed_length = 0
    for k in range(n - 2):
        column, lo, hi = k, k + 1, min(k + 1 + b, n)
        while hi - lo >= 2:
            v, beta = reflect_column(A[lo:hi, column])
            summed_length += len(v)
            rest = A[lo:hi, column + 1:lo]
            if rest.size:
                rest -= v[:, None] * ((v @ rest) * beta)
            two_sided(A[lo:hi, lo:hi], v, beta)
            end = min(hi + b, n)
            below = A[hi:end, lo:hi]
            if below.size:
                below -= ((below @ v) * beta)[:, None] * v
            column, lo, hi = lo, hi, end
    return A, summed_length


rng = np.random.default_rng(7)


def random_symmetric(n):
    M = rng.standard_normal((n, n))
    return (M + M.T) / 2


def spectrum(A):
    return eigh_tridiagonal(np.diag(A).copy(), np.diag(A, -1).copy(),
                            eigvals_only=True)


def count(function, matrix, *arguments):
    for key in tally:
        tally[key] = 0
    function(np.frompyfunc(Counted, 1, 1)(matrix), *arguments)
    result = dict(tally)
    result["total"] = result["product"] + result["update"] + result["other"]
    return result


def text(values, digits=6):
    return " ".join(f"{x:.{digits}f}" for x in np.atleast_1d(values))


# Worked example: Fock matrix of a linear H4 chain
spacing = 2.0
mol = gto.M(atom=[["H", (0, 0, spacing * i)] for i in range(4)],
            unit="Bohr", basis="sto-3g", verbose=0)
mf = scf.RHF(mol)
mf.conv_tol = 1e-12
mf.kernel()
assert mf.converged
S, F = mf.get_ovlp(), mf.get_fock()
s, U = np.linalg.eigh(S)
root = U @ np.diag(s ** -0.5) @ U.T
fock = root @ F @ root
fock = (fock + fock.T) / 2
T4, steps = tridiagonalize(fock)
orbital_energies = eigh(F, S, eigvals_only=True)
assert np.allclose(spectrum(T4), orbital_energies, atol=1e-10)
block = fock[1:, 1:]
for v, beta, p, w, updated in steps:
    H = np.eye(len(v)) - beta * np.outer(v, v)
    assert np.allclose(H @ block @ H, from_lower(updated), atol=1e-12)
    block = from_lower(updated)[1:, 1:]

print(f"H4 chain, RHF/STO-3G, spacing {spacing:.1f} bohr")
for i in range(4):
    print(f"Fock matrix row {i + 1} (hartree): {text(fock[i])}")
for i, (v, beta, p, w, updated) in enumerate(steps, 1):
    print(f"reflection {i}: alpha (hartree): {text(T4[i, i - 1])}")
    print(f"  v (hartree): {text(v)}")
    print(f"  beta (hartree^-2): {text(beta)}")
    print(f"  p (dimensionless): {text(p)}")
    print(f"  w (dimensionless): {text(w)}")
    for row in from_lower(updated):
        print(f"  updated block row (hartree): {text(row)}")
print(f"T diagonal (hartree): {text(np.diag(T4))}")
print(f"T subdiagonal (hartree): {text(np.diag(T4, -1))}")
print(f"eigenvalues of T (hartree): {text(spectrum(T4))}")
print(f"RHF orbital energies (hartree): {text(orbital_energies)}")

# The sign of alpha: the other choice fails to remove the small component
x = np.array([1.0, 1e-9])
remainders = []
for sign in (-1, 1):
    v = x.copy()
    v[0] -= sign * math.sqrt(x @ x)
    remainders.append(abs((x - v * (2 * (v @ x) / (v @ v)))[1]))
assert remainders[0] < 1e-20 and remainders[1] > 1e-10
print(f"x=(1,1e-9), remainder, stable sign: {remainders[0]:.1e}")
print(f"x=(1,1e-9), remainder, other sign: {remainders[1]:.1e}")

# Spectra of the one-stage, deferred and two-stage reductions
n, b = 96, 8
A = random_symmetric(n)
reference = np.linalg.eigvalsh(A)
tally["words"] = 0
one_stage, _ = tridiagonalize(A)
words_plain = tally["words"]
tally["words"] = 0
deferred = tridiagonalize_deferred(A, b)
words_deferred = tally["words"]
band, _ = reduce_to_band(A, b)
chased, summed_length = band_to_tridiagonal(from_lower(band), b)
assert np.max(abs(np.tril(band, -b - 1))) < 1e-12
assert np.max(abs(np.tril(chased, -2))) < 1e-12
assert np.allclose(np.linalg.eigvalsh(from_lower(band)), reference, atol=1e-10)
errors = [np.max(abs(spectrum(X) - reference))
          for X in (one_stage, deferred, chased)]
assert max(errors) < 1e-10
assert words_plain == words_deferred
back_ratio = 4 * summed_length / (2 * n ** 2)
assert abs(back_ratio - 1) < 0.05
print(f"n={n}, b={b}: largest eigenvalue errors, one-stage, deferred, "
      f"two-stage: {errors[0]:.1e} {errors[1]:.1e} {errors[2]:.1e}")
print(f"words fetched by products, plain and deferred: "
      f"{words_plain} {words_deferred}")
print(f"extra back-transformation / (2 n^2) per vector: {back_ratio:.4f}")

# Leading coefficients from finite differences of recorded operation counts
small = [count(tridiagonalize, random_symmetric(m)) for m in range(8, 12)]
leading = {key: np.diff([c[key] for c in small], 3)[0] / 6 for key in small[0]}
assert np.isclose(leading["total"], 4 / 3)
assert np.isclose(leading["product"], 2 / 3)
assert np.isclose(leading["update"], 2 / 3)
assert np.isclose(leading["words"], 1 / 6)
print(f"one-stage n^3 coefficients, total, product, update, words: "
      f"{leading['total']:.6f} {leading['product']:.6f} "
      f"{leading['update']:.6f} {leading['words']:.6f}")
n_count = 60
large = count(tridiagonalize, random_symmetric(n_count))
assert large["product"] == sum(2 * m * m for m in range(2, n_count))
assert large["update"] == sum(2 * m * (m + 1) for m in range(2, n_count))
print(f"n={n_count} flops, product, update, other, total: {large['product']} "
      f"{large['update']} {large['other']} {large['total']}")
print(f"n={n_count}: 4 n^3/3 = {4 * n_count ** 3 / 3:.0f} flops, "
      f"product share {large['product'] / large['total']:.4f}")

b_count = 3
runs = [count(reduce_to_band, random_symmetric(b_count * j), b_count)
        for j in range(3, 7)]
lead = {key: np.diff([c[key] for c in runs], 3)[0] / (6 * b_count ** 3)
        for key in runs[0]}
assert np.isclose(lead["total"], 4 / 3)
assert np.isclose(lead["product"], 2 / 3)
assert np.isclose(lead["update"], 2 / 3)
assert np.isclose(lead["words"], 1 / (6 * b_count))
print(f"band b={b_count} n^3 coefficients, total, product, update, words: "
      f"{lead['total']:.6f} {lead['product']:.6f} {lead['update']:.6f} "
      f"{lead['words']:.6f}")

step_costs = []
for width in (4, 5, 6):
    totals = []
    for j in (4, 5, 6):
        M = random_symmetric(width * j)
        M = np.triu(np.tril(M, width), -width)
        totals.append(count(band_to_tridiagonal, M, width)["total"])
    step_costs.append(np.diff(totals, 2)[0] / width)
chase_coefficient = np.diff(step_costs, 2)[0] / 2
assert np.isclose(chase_coefficient, 12)
print(f"flops per chase step at b=4,5,6: {text(step_costs, 0)}")
print(f"b^2 coefficient per chase step: {chase_coefficient:.4f}")

# Which matrix elements do the reflectors depend on?
n_dep, b_dep = 12, 4
A = random_symmetric(n_dep)
second = tridiagonalize(A)[1][1][0]
first_panel = reduce_to_band(A, b_dep)[1][0]
one_stage_changes, panel_changes = [], []
for i in range(1, n_dep):
    for j in range(1, i + 1):
        changed = A.copy()
        changed[i, j] += 0.1
        if i != j:
            changed[j, i] += 0.1
        v = tridiagonalize(changed)[1][1][0]
        one_stage_changes.append(np.linalg.norm(
            v / np.linalg.norm(v) - second / np.linalg.norm(second)))
        if j >= b_dep:
            V = reduce_to_band(changed, b_dep)[1][0]
            panel_changes.append(np.max(abs(V - first_panel)))
assert min(one_stage_changes) > 1e-8
assert max(panel_changes) == 0
print(f"n={n_dep}: trailing elements changed one by one by 0.1: "
      f"{len(one_stage_changes)}")
print(f"smallest change of second unit reflector: "
      f"{min(one_stage_changes):.2e}")
print(f"largest change of the b={b_dep} panel reflectors, only elements right of the panel changed: "
      f"{max(panel_changes):.1e}")

# Measured rates of matrix-vector and matrix-matrix products
n_time, columns = 3000, 64
M = rng.standard_normal((n_time, n_time))
X = rng.standard_normal((n_time, columns))
rates = []
for operand in (X[:, 0].copy(), X):
    M @ operand
    best = math.inf
    for _ in range(5):
        begin = time.perf_counter()
        M @ operand
        best = min(best, time.perf_counter() - begin)
    rates.append(2 * n_time * operand.size / best / 1e9)
assert rates[1] > rates[0]
print(f"measured at n={n_time}, 1 vector: {rates[0]:.1f} Gflop/s")
print(f"measured at n={n_time}, {columns} vectors: {rates[1]:.1f} Gflop/s")

# Time model with round parameters; products, updates and band reduction each
# take the larger of their arithmetic time and their memory time, chasing runs
# at its own assumed rate and the back-transformation at the peak rate
n, b = 10000, 64
peak, bandwidth, chase_rate = 1e12, 1e11, 1e10
half_flops = 2 * n ** 3 / 3
product_bytes = 8 * n ** 3 / 6
product_time = max(half_flops / peak, product_bytes / bandwidth)
update_time = max(half_flops / peak, 8 * n ** 3 / (3 * b) / bandwidth)
band_time = max(2 * half_flops / peak, 8 * n ** 3 / (2 * b) / bandwidth)
chase_flops = 6 * b * n ** 2
chase_time = chase_flops / chase_rate
back_time = 2 * n ** 3 / peak
print(f"model: n={n}, b={b}, peak {peak:.0e} flop/s, memory "
      f"{bandwidth:.0e} byte/s, chasing {chase_rate:.0e} flop/s")
print(f"model reduction flops: {2 * half_flops:.3e}, "
      f"chasing flops: {chase_flops:.3e}")
print(f"model product traffic: {product_bytes:.3e} byte")
print(f"one-stage products: {product_time:.2f} s "
      f"(arithmetic alone {half_flops / peak:.2f} s)")
print(f"one-stage blocked updates: {update_time:.2f} s")
print(f"one-stage total: {product_time + update_time:.2f} s")
print(f"two-stage: band {band_time:.2f} s, chasing {chase_time:.2f} s, "
      f"total {band_time + chase_time:.2f} s")
print(f"extra back-transformation, all vectors: {back_time:.2f} s")
print(f"b above which band reduction, timed as one part, is arithmetic-bound: "
      f"{(8 / 2 / bandwidth) / (4 / 3 / peak):.0f}")
print("OK")
```

Printed output:

```
H4 chain, RHF/STO-3G, spacing 2.0 bohr
Fock matrix row 1 (hartree): -0.017891 -0.460913 0.061556 0.017537
Fock matrix row 2 (hartree): -0.460913 0.056354 -0.382476 0.061556
Fock matrix row 3 (hartree): 0.061556 -0.382476 0.056354 -0.460913
Fock matrix row 4 (hartree): 0.017537 0.061556 -0.460913 -0.017891
reflection 1: alpha (hartree): 0.465335
  v (hartree): -0.926248 0.061556 0.017537
  beta (hartree^-2): 2.320099
  p (dimensionless): -0.173224 0.811231 -0.198838
  w (dimensionless): 0.049086 0.796457 -0.203047
  updated block row (hartree): 0.147287 0.352219 -0.127376
  updated block row (hartree): 0.352219 -0.041700 -0.462381
  updated block row (hartree): -0.127376 -0.462381 -0.010769
reflection 2: alpha (hartree): -0.374544
  v (hartree): 0.726763 -0.127376
  beta (hartree^-2): 3.673711
  p (dimensionless): 0.105034 -1.229478
  w (dimensionless): -0.205933 -1.174977
  updated block row (hartree): 0.257629 0.365318
  updated block row (hartree): 0.365318 -0.310098
T diagonal (hartree): -0.017891 0.147287 0.257629 -0.310098
T subdiagonal (hartree): 0.465335 -0.374544 0.365318
eigenvalues of T (hartree): -0.594534 -0.372061 0.268058 0.775464
RHF orbital energies (hartree): -0.594534 -0.372061 0.268058 0.775464
x=(1,1e-9), remainder, stable sign: 0.0e+00
x=(1,1e-9), remainder, other sign: 1.0e-09
n=96, b=8: largest eigenvalue errors, one-stage, deferred, two-stage: 3.0e-14 3.7e-14 2.5e-14
words fetched by products, plain and deferred: 147439 147439
extra back-transformation / (2 n^2) per vector: 0.9870
one-stage n^3 coefficients, total, product, update, words: 1.333333 0.666667 0.666667 0.166667
n=60 flops, product, update, other, total: 140418 143956 15979 300353
n=60: 4 n^3/3 = 288000 flops, product share 0.4675
band b=3 n^3 coefficients, total, product, update, words: 1.333333 0.666667 0.666667 0.055556
flops per chase step at b=4,5,6: 221 336 475
b^2 coefficient per chase step: 12.0000
n=12: trailing elements changed one by one by 0.1: 66
smallest change of second unit reflector: 8.32e-04
largest change of the b=4 panel reflectors, only elements right of the panel changed: 0.0e+00
measured at n=3000, 1 vector: 2.8 Gflop/s
measured at n=3000, 64 vectors: 27.3 Gflop/s
model: n=10000, b=64, peak 1e+12 flop/s, memory 1e+11 byte/s, chasing 1e+10 flop/s
model reduction flops: 1.333e+12, chasing flops: 3.840e+10
model product traffic: 1.333e+12 byte
one-stage products: 13.33 s (arithmetic alone 0.67 s)
one-stage blocked updates: 0.67 s
one-stage total: 14.00 s
two-stage: band 1.33 s, chasing 3.84 s, total 5.17 s
extra back-transformation, all vectors: 2.00 s
b above which band reduction, timed as one part, is arithmetic-bound: 30
OK
```
